\section*{Cubic SiC X valleys project onto hexagonal M points, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: the projection theorem}

\subsection{A false momentum mismatch}

Suppose that a thin lamella of cubic silicon carbide lies inside a hexagonal SiC crystal, with the close-packed planes of the two parts parallel and their planar lattices coinciding in both orientation and length. The conduction-band minima of the cubic part are at its X points, about $14.4\ \mathrm{nm^{-1}}$ from the zone centre. The M points of the hexagonal part are about $11.8\ \mathrm{nm^{-1}}$ from its zone centre. Comparing these two lengths suggests that an electron going from an X valley to an M valley must obtain the missing $2.6\ \mathrm{nm^{-1}}$ from a phonon or a defect. A model built on that comparison would forbid direct coupling through a perfect interface.

The comparison is wrong because it uses the full length of one wavevector where a planar component is needed. A flat interface between crystals with the same planar lattice preserves the translations of that lattice and breaks translations along its normal. The planar parts of the wavevectors must therefore be compared, modulo the reciprocal lattice of the plane. The theorem below shows that the planar parts agree.

\subsection{Assumptions and conventions}

Cubic SiC has the zinc-blende structure: a face-centred cubic (fcc) Bravais lattice with one silicon and one carbon atom per lattice point. Let $a$ be its cubic lattice constant. The lattice translations are
\begin{equation}
\mathbf R=\frac a2(m_1,m_2,m_3),\qquad m_i\in\mathbb Z,\qquad m_1+m_2+m_3\ \text{even}.
\label{fcc}
\end{equation}
The close-packed plane has unit normal
\begin{equation}
\mathbf n=\frac{1}{\sqrt3}(1,1,1).
\end{equation}
Each lattice plane perpendicular to $\mathbf n$ carries one Si--C bilayer.

Wavevectors include the factor $2\pi$, so a Bloch state acquires the factor $e^{i\mathbf k\cdot\mathbf R}$ under a translation by $\mathbf R$. A reciprocal vector $\mathbf G$ is one for which $\mathbf G\cdot\mathbf R$ is an integer multiple of $2\pi$ for every lattice translation. Two wavevectors that differ by a reciprocal vector are equivalent.

The X points are represented by
\begin{equation}
\mathbf X_i=\frac{2\pi}{a}\mathbf e_i,\qquad i=x,y,z,
\label{xdef}
\end{equation}
where $\mathbf e_i$ are the cubic unit vectors. For $\mathbf R$ in Eq.~\eqref{fcc},
\begin{equation}
\mathbf X_x\cdot\mathbf R=\pi m_1,\qquad
\mathbf X_y\cdot\mathbf R=\pi m_2,\qquad
\mathbf X_z\cdot\mathbf R=\pi m_3 .
\label{xphase}
\end{equation}
Twice each phase is a multiple of $2\pi$, so $2\mathbf X_i$ is a reciprocal vector and $-\mathbf X_i$ is equivalent to $\mathbf X_i$. The three points are mutually inequivalent. For example, the translation with $(m_1,m_2,m_3)=(1,0,1)$ gives $(\mathbf X_x-\mathbf X_y)\cdot\mathbf R=\pi$, which is not a multiple of $2\pi$. Permuting the axes treats the other pairs.

The planar part of a wavevector is its orthogonal projection,
\begin{equation}
P\mathbf k=\mathbf k-\mathbf n(\mathbf n\cdot\mathbf k).
\label{proj}
\end{equation}
A bar, as in $\bar{\mathrm M}$, marks a point of the two-dimensional Brillouin zone of the close-packed plane. These definitions involve geometry alone. That the cubic conduction minima are at X is a separate input about the band structure, and it is not needed until the second half.

\subsection{The lattice of the close-packed plane}

\paragraph{Lemma 1.} The lattice translations perpendicular to $\mathbf n$ form a hexagonal lattice with constant $a_h=a/\sqrt2$. One basis is
\begin{equation}
\mathbf R_1=\frac a2(1,-1,0),\qquad
\mathbf R_2=\frac a2(0,1,-1).
\label{planebasis}
\end{equation}
Neighbouring lattice planes are separated by $d=a/\sqrt3$.

\paragraph{Proof.} From Eq.~\eqref{fcc},
\begin{equation}
\mathbf n\cdot\mathbf R=\frac{a}{2\sqrt3}(m_1+m_2+m_3).
\label{height}
\end{equation}
A planar translation therefore has $m_1+m_2+m_3=0$. Zero is even, so the fcc condition adds nothing further. Every such translation can be written
\begin{equation}
\frac a2(m_1,m_2,m_3)=m_1\mathbf R_1+(m_1+m_2)\mathbf R_2 .
\end{equation}
The first component on the right is $am_1/2$. The second is $a(-m_1+m_1+m_2)/2=am_2/2$. The third is $-a(m_1+m_2)/2=am_3/2$, by the zero-sum condition. The coefficients are integers, so the two vectors form a basis.

Their lengths and scalar product are
\begin{equation}
|\mathbf R_1|^2=|\mathbf R_2|^2=\frac{a^2}{4}(1+1)=\frac{a^2}{2},
\qquad
\mathbf R_1\cdot\mathbf R_2=-\frac{a^2}{4}.
\end{equation}
The cosine of the angle between them is $(-a^2/4)/(a^2/2)=-1/2$. Two equal vectors at $120^\circ$ generate a hexagonal lattice, and their length is $a_h=a/\sqrt2$.

The sum in Eq.~\eqref{height} is even, and the value 2 occurs, for instance for $(1,1,0)$. The smallest positive height is thus $2a/(2\sqrt3)=a/\sqrt3=d$. $\square$

\subsection{Planar reciprocal vectors and M points}

Define two vectors in the plane by $\mathbf b_i\cdot\mathbf R_j=2\pi\delta_{ij}$. They are
\begin{equation}
\mathbf b_1=\frac{4\pi}{3a}(2,-1,-1),\qquad
\mathbf b_2=\frac{4\pi}{3a}(1,1,-2).
\label{bvectors}
\end{equation}
Both have zero component sum and so lie in the plane. The four defining products are
\begin{align}
\mathbf b_1\cdot\mathbf R_1&=\frac{2\pi}{3}(2+1)=2\pi,&
\mathbf b_1\cdot\mathbf R_2&=\frac{2\pi}{3}(-1+1)=0,\\
\mathbf b_2\cdot\mathbf R_1&=\frac{2\pi}{3}(1-1)=0,&
\mathbf b_2\cdot\mathbf R_2&=\frac{2\pi}{3}(1+2)=2\pi.
\end{align}
Any planar vector can be expanded as $\mathbf v=c_1\mathbf b_1+c_2\mathbf b_2$. Taking its scalar product with $\mathbf R_j$ gives
\begin{equation}
c_j=\frac{\mathbf v\cdot\mathbf R_j}{2\pi}.
\label{coefficient}
\end{equation}
The planar reciprocal lattice consists of the vectors for which both coefficients are integers.

\paragraph{Lemma 2.} The midpoints of the edges of the planar Brillouin zone are the halves of its six shortest reciprocal vectors. They form three inequivalent classes, with coefficients
\begin{equation}
\left(\tfrac12,0\right),\qquad
\left(0,\tfrac12\right),\qquad
\left(\tfrac12,\tfrac12\right)
\label{mclasses}
\end{equation}
modulo integers.

\paragraph{Proof.} Write $b=|\mathbf b_1|=|\mathbf b_2|$. Equation~\eqref{bvectors} gives
\begin{equation}
\mathbf b_1\cdot\mathbf b_2=\left(\frac{4\pi}{3a}\right)^2(2-1+2)=\frac{b^2}{2},
\end{equation}
because $b^2=(4\pi/3a)^2\,6$. Hence, for integers $p$ and $q$,
\begin{equation}
|p\mathbf b_1+q\mathbf b_2|^2=b^2(p^2+pq+q^2).
\end{equation}
The bracket is a positive integer unless $p=q=0$. It equals
\begin{equation}
p^2+pq+q^2=\left(p+\frac q2\right)^2+\frac34q^2 .
\end{equation}
For this to equal 1, $|q|$ cannot exceed 1. The possibilities are $\pm(1,0)$, $\pm(0,1)$ and $\pm(1,-1)$, which give the six shortest vectors.

The Brillouin zone contains the points that are at least as close to the origin as to any other reciprocal point. Test the half vector $\mathbf b_1/2$ by computing its distance to a general reciprocal point:
\begin{equation}
\left|\frac{\mathbf b_1}{2}-p\mathbf b_1-q\mathbf b_2\right|^2
=b^2\left[\left(p-\frac12+\frac q2\right)^2+\frac34q^2\right].
\label{nearest}
\end{equation}
If $q=0$, the smallest value is $b^2/4$, reached at $p=0$ and $p=1$. If $q\neq0$, the value is at least $3b^2/4$. The half vector therefore has two nearest reciprocal points, the origin and $\mathbf b_1$. It lies on the zone edge that bisects the line between them. Reflection in the line along $\mathbf b_1$ maps the hexagonal lattice to itself and reverses that edge, so the fixed point $\mathbf b_1/2$ is the midpoint of the edge. Rotations by $60^\circ$ carry the argument to the other five edges.

Opposite midpoints differ by a reciprocal vector. The six midpoints thus reduce to the classes of $\mathbf b_1/2$, $\mathbf b_2/2$ and $(\mathbf b_1-\mathbf b_2)/2$. In the last case the coefficient $-1/2$ is equivalent to $1/2$. No two of the resulting pairs in Eq.~\eqref{mclasses} differ by integers in both entries. $\square$

\subsection{The theorem}

\paragraph{Theorem.} Under the definitions above, the map $\mathbf X_i\mapsto P\mathbf X_i$ takes the three inequivalent X points of the fcc lattice one-to-one onto the three inequivalent $\bar{\mathrm M}$ points of its close-packed plane.

\paragraph{Proof.} The normal components are equal:
\begin{equation}
\mathbf n\cdot\mathbf X_i=\frac{2\pi}{\sqrt3a}.
\label{normalx}
\end{equation}
For $\mathbf X_x$, substitution in Eq.~\eqref{proj} gives
\begin{align}
\boldsymbol\kappa_x\equiv P\mathbf X_x
&=\frac{2\pi}{a}(1,0,0)-\frac{2\pi}{3a}(1,1,1)\nonumber\\
&=\frac{2\pi}{3a}(2,-1,-1).
\end{align}
The factor $1/3$ in the subtracted term is the product of two factors $1/\sqrt3$, one from $\mathbf n$ and one from Eq.~\eqref{normalx}. The same calculation for the other axes gives
\begin{equation}
\boldsymbol\kappa_y=\frac{2\pi}{3a}(-1,2,-1),\qquad
\boldsymbol\kappa_z=\frac{2\pi}{3a}(-1,-1,2).
\end{equation}

To identify these vectors, use Eq.~\eqref{coefficient}. A planar translation has no normal component, so $\boldsymbol\kappa_i\cdot\mathbf R_j=\mathbf X_i\cdot\mathbf R_j$. The phases in Eq.~\eqref{xphase}, with the integers read from Eq.~\eqref{planebasis}, give
\begin{align}
\boldsymbol\kappa_x&=\tfrac12\mathbf b_1, &
(c_1,c_2)&=\left(\tfrac12,0\right),\nonumber\\
\boldsymbol\kappa_y&=-\tfrac12\mathbf b_1+\tfrac12\mathbf b_2,&
(c_1,c_2)&=\left(-\tfrac12,\tfrac12\right),\label{kappacoeff}\\
\boldsymbol\kappa_z&=-\tfrac12\mathbf b_2,&
(c_1,c_2)&=\left(0,-\tfrac12\right).\nonumber
\end{align}
Modulo integers these are the three different classes in Eq.~\eqref{mclasses}, each occurring once. $\square$

\subsection{What the equality contains}

The lengths give a direct comparison of the cubic and hexagonal descriptions. On the cubic side,
\begin{equation}
|\boldsymbol\kappa_x|=\frac{2\pi}{3a}\sqrt{4+1+1}
=\frac{2\pi}{a}\sqrt{\frac23}.
\label{cubiclength}
\end{equation}
On the hexagonal side, $b=(4\pi/3a)\sqrt6$. With $a=\sqrt2a_h$ this becomes $4\pi/(\sqrt3a_h)$, so
\begin{equation}
|\bar{\mathrm M}|=\frac b2=\frac{2\pi}{\sqrt3a_h}
=\frac{2\pi\sqrt2}{\sqrt3a}.
\end{equation}
The two lengths are equal. Equality of length alone would not be enough, since a circle of that radius contains many other points. The coefficients in Eq.~\eqref{kappacoeff} fix the directions as well.

The half-integers also show why X cannot project to a corner $\bar{\mathrm K}$ of the hexagonal zone. One corner is $(\mathbf b_1+\mathbf b_2)/3$. Doubling it gives coefficients $2/3$, which are not integers, whereas doubling a projected X point gives a reciprocal vector.

\paragraph{Remark on strain.} Let a homogeneous deformation $F$ change every translation to $\mathbf R'=F\mathbf R$. The X point carried along with the lattice is $\mathbf X_i'=(F^{-1})^{\mathsf T}\mathbf X_i$, because this preserves the phase:
\begin{equation}
\mathbf X_i'\cdot\mathbf R'=\mathbf X_i\cdot F^{-1}F\mathbf R=\mathbf X_i\cdot\mathbf R.
\end{equation}
The coefficients in Eq.~\eqref{kappacoeff} depend on these phases alone and remain half-integers. A general deformation destroys the hexagonal symmetry, and its projected points are then half reciprocal vectors of an oblique lattice. An equal stretch in all planar directions keeps the hexagonal zone and the name $\bar{\mathrm M}$. In either case the lengths can change, and the theorem does not say whether the energy minimum stays at X.

\section{Second half: valleys, polytypes and faults}

\subsection{Symbols and results carried over}

The cubic lattice constant is $a$, the planar constant is $a_h=a/\sqrt2$, the bilayer spacing is $d=a/\sqrt3$, and $\mathbf n=(1,1,1)/\sqrt3$. The planar translations have basis $\mathbf R_1,\mathbf R_2$ and reciprocal basis $\mathbf b_1,\mathbf b_2$. The points $\mathbf X_i=(2\pi/a)\mathbf e_i$ have planar parts $\boldsymbol\kappa_i$. These are the three inequivalent $\bar{\mathrm M}$ points, with $\boldsymbol\kappa_x=\mathbf b_1/2$ and $|\boldsymbol\kappa_i|=(2\pi/a)\sqrt{2/3}$.

\subsection{The normal component}

A point $\bar{\mathrm M}$ of the plane corresponds to a whole line of three-dimensional wavevectors. In a hexagonal crystal this is the line through M and L, where M has zero normal component and L is at the zone boundary along $\mathbf n$. The projection theorem puts X on that line but does not by itself choose M.

\paragraph{Lemma 3.} If cubic SiC is described by a hexagonal cell three bilayers high, each X point folds to M.

\paragraph{Proof.} The vector $\mathbf C=a(1,1,1)$ is an fcc translation, with $m_1=m_2=m_3=2$. It is parallel to $\mathbf n$ and has length $\sqrt3a=3d$. Together with $\mathbf R_1$ and $\mathbf R_2$ it defines the three-bilayer cell. Since $\mathbf C$ is perpendicular to the plane, the reciprocal vector of this cell along the normal is
\begin{equation}
\mathbf C^*=\frac{2\pi}{3d}\mathbf n .
\end{equation}
The normal component of X is
\begin{equation}
\mathbf n\cdot\mathbf X_i=\frac{2\pi}{\sqrt3a}=\frac{2\pi}{3d},
\end{equation}
because $\sqrt3a=3d$. Hence $\mathbf X_i=\boldsymbol\kappa_i+\mathbf C^*$, which is equivalent to $\boldsymbol\kappa_i$ in the three-bilayer description. $\square$

Folding changes the label of the state and leaves its energy unchanged. A polytype with a different stacking sequence lacks some of the cubic translations out of the plane, and a flat interface between the two crystals breaks all of them. The normal wavevector therefore cannot be carried across the interface as a conserved label. If the planar lattices match, the planar label $\bar{\mathrm M}$ remains.

That label does not identify X uniquely even in the cubic crystal. Consider the L point $\mathbf L_x=(\pi/a)(-1,1,1)$. It satisfies
\begin{equation}
\mathbf L_x=-\mathbf X_x+\frac{\pi}{a}(1,1,1).
\end{equation}
The last term is normal to the plane, so $P\mathbf L_x=-\boldsymbol\kappa_x$, which is equivalent to $\boldsymbol\kappa_x$. Its phase along the three-bilayer cell is $\mathbf L_x\cdot\mathbf C=\pi$, and it folds to the hexagonal L point. Permuting the axes gives one such cubic L point over each $\bar{\mathrm M}$. The fourth, $(\pi/a)(1,1,1)$, projects to the planar zone centre.

The three X points of cubic SiC project one-to-one onto the three $\bar{\mathrm M}$ points of the close-packed plane, and in a hexagonal cell three bilayers high they fold to M. It remains to find the shape of the projected valleys, to show that a perfect stacking fault keeps their planar label, and to estimate the sizes of the effects for a cubic lamella in a power device.
